CONVERGENT SERIES FOR THE MULTICOMPONENT DIFFUSION MATRIX

Conventions. A gas has s ≥ 2 species with mole fractions X_k > 0, ΣX_k = 1, molecular masses m_k and mass fractions Y_k = X_k m_k / Σ_l X_l m_l, so 0 < Y_k < 1 and ΣY_k = 1. Temperature is Θ, pressure p, number density n = p/(kBΘ). V_k is the x-component of the diffusion velocity of species k relative to the mass-average velocity, hence Σ Y_k V_k = 0. Columns: V, Y, U = (1,…,1)ᵀ, and d with d_k = dX_k/dx, hence Uᵀd = 0. I is the unit matrix. B_kl = B_lk > 0 are binary diffusion coefficients; D without indices is the diffusion matrix, defined by V = −Dd with DY = 0.

Premises: uniform p and Θ, no external force, no thermal diffusion, and species inertia and viscous stress dropped from the momentum balance.


PROBLEM 1. Friction between two species

Species k and l are rigid spheres with Maxwellian velocity distributions at the same Θ, displaced by a small relative drift w = V_k − V_l. Find the friction force to first order in w, the coefficient B_kl, and the equations for V.

Solution. Let μ = m_k m_l/(m_k + m_l) and σ_kl = (σ_k + σ_l)/2, with σ_k the sphere diameter. A collision at relative velocity g and deflection angle χ changes the momentum of k, averaged over azimuth, by −μg(1 − cos χ). For impact parameter b ≤ σ_kl, b = σ_kl cos(χ/2), so 1 − cos χ = 2 − 2b²/σ_kl² and

Q = ∫ (1 − cos χ) 2πb db = πσ_kl².

The relative velocity has a Maxwellian of mass μ centred at w. With a = μ/(2kBΘ), its first-order form is f₀(g)(1 + 2a g·w). Therefore

⟨|g| g⟩ = (2a/3)⟨g³⟩ w = 8w / (3√(πa)).

The force per volume on k is −n_k n_l μQ⟨|g| g⟩ = −n_k n_l πσ_kl² (8/3) √(2μkBΘ/π) w. Writing it as −p (X_k X_l/B_kl) w gives

B_kl = [3/(8nσ_kl²)] √(kBΘ/(2πμ)),

the first Chapman–Enskog approximation for rigid spheres. Balance with the partial-pressure gradient p d_k gives the Stefan–Maxwell equations

Σ_{l≠k} (X_k X_l/B_kl)(V_k − V_l) = −d_k.

In matrix form ΔV = −d, with Δ_kl = −X_k X_l/B_kl for l ≠ k and Δ_kk = Σ_{l≠k} X_k X_l/B_kl.


PROBLEM 2. The singular system and its projector

Show that Δ is singular, that V is nevertheless unique, and that D is the one matrix with DΔ = P and DY = 0, where P_kl = δ_kl − Y_l.

Solution. Δ is symmetric and

vᵀΔv = Σ_{k<l} (X_k X_l/B_kl)(v_k − v_l)² ≥ 0.

This vanishes when all v_k are equal and in no other case. The kernel of Δ is thus spanned by U, and its range is the set of vectors orthogonal to U. Since Uᵀd = 0, a solution exists; it is fixed up to a multiple of U. The condition YᵀV = 0 fixes that multiple because YᵀU = 1.

P = I − UYᵀ subtracts the mass average from a velocity vector. It obeys PU = 0, YᵀP = 0, PᵀY = 0, PᵀΔ = Δ.

Existence: take any number a > 0 (in the unit of Δ) and set

D = (Δ + aYYᵀ)⁻¹ − UUᵀ/a.

The bracket is positive definite, since vᵀΔv = 0 forces v = cU, and then a(Yᵀv)² = ac². From (Δ + aYYᵀ)U = aY follows (Δ + aYYᵀ)⁻¹Y = U/a. Hence DY = U/a − U/a = 0 and DΔ = I − a(U/a)Yᵀ = P. D is symmetric, so ΔD = Pᵀ, and V = −Dd satisfies ΔV = −Pᵀd = −d and YᵀV = 0.

Uniqueness: the difference E of two such matrices has EΔ = 0 and EY = 0. The range of Δ together with Y spans the whole space, because UᵀY = 1 ≠ 0. So E = 0.


PROBLEM 3. A diagonal estimate

Species k moves through the others, which are taken to share one velocity u. Find V_k.

Solution. Zero mass flux requires Y_k V_k + (1 − Y_k)u = 0, so V_k − u = V_k/(1 − Y_k). Row k of the Stefan–Maxwell equations becomes Δ_kk V_k/(1 − Y_k) = −d_k. Hence

V_k = −d_k/M_kk,  M = diag(Δ_kk/(1 − Y_k)).

With Δ_kk inserted this is the Hirschfelder–Curtiss rule

V_k = −D*_k d_k/X_k,  D*_k = (1 − Y_k) / Σ_{l≠k} (X_l/B_kl).

Applied to every k at once, the assumptions about u need not agree, and Σ Y_k V_k = 0 is not ensured. The rest of the chain repairs this.


PROBLEM 4. The iteration matrix

Let T = I − M⁻¹Δ. Show that T has the simple eigenvalue 1, that its other eigenvalues are real with modulus below 1, and that these others sum to zero.

Solution. The entries are

T_kk = 1 − (1 − Y_k) = Y_k,  T_kl = (1 − Y_k)(−Δ_kl)/Δ_kk for l ≠ k.

All are positive. From ΔU = 0 follows TU = U, so each row sums to 1: T replaces each velocity by a weighted mean of all velocities.

Real spectrum: M^½ T M^−½ = I − M^−½ Δ M^−½ = K is symmetric. T therefore has real eigenvalues λ_i and a full set of real eigenvectors t_i with t_iᵀ M t_j = δ_ij.

Modulus: let Tv = λv and let |v_k| be the largest modulus in v. Then

|λ||v_k| = |Σ_l T_kl v_l| ≤ Σ_l T_kl |v_l| ≤ |v_k|.

Equality needs all v_l equal in sign and size, since all weights are positive. So v is a multiple of U, or |λ| < 1. The eigenvalue 1 is simple because the kernel of Δ has dimension one.

Sum: tr T = ΣY_k = 1. Removing the eigenvalue 1 leaves zero.

Let r < 1 be the largest |λ_i| among the eigenvalues other than 1.


PROBLEM 5. The series

Prove D = Σ_{j≥0} (PT)^j P M⁻¹ Pᵀ, and show that each term is symmetric.

Solution. Since TU = U and PU = 0, PTP = PT − PTUYᵀ = PT. Repeated use gives (PT)^j P = PT^j for every j ≥ 0.

Convergence: expand a vector as v = Σ c_i t_i. Then PT^j v = Σ c_i λ_i^j P t_i. The eigenvector belonging to λ = 1 is proportional to U and is removed by P. Every remaining part is bounded by a constant times r^j, so the series converges geometrically. Call its sum S.

Identification: with PᵀΔ = Δ and M⁻¹Δ = I − T,

SΔ = Σ_j PT^j (I − T) = P − lim_{J→∞} PT^(J+1) = P.

Also SY = 0, because PᵀY = 0. By the uniqueness shown in Problem 2, S = D.

Symmetry: term j equals P (T^j M⁻¹) Pᵀ, and T^j M⁻¹ = M^−½ K^j M^−½ is symmetric.


PROBLEM 6. First term, truncation error, two species

Let D[J] be the sum of the terms j = 0,…,J and V[J] = −D[J]d. Interpret V[0], bound the error of V[J], and treat s = 2.

Solution. Because Uᵀd = 0, Pᵀd = d, and V[0] = −PM⁻¹d. In components

V[0]_k = −D*_k d_k/X_k + V_c,  V_c = Σ_l Y_l D*_l d_l/X_l.

The first term is the Hirschfelder–Curtiss rule plus one common correction velocity V_c that restores zero mass flux. Further terms follow from V[J+1] = V[0] + PT V[J]. Each V[J] satisfies YᵀV[J] = 0, since YᵀP = 0.

Error: the omitted terms sum to D − D[J] = (PT)^(J+1) D, so

V − V[J] = (PT)^(J+1) V.

Measure velocities by ‖v‖² = vᵀΔv. This is a norm on vectors with Yᵀv = 0, and p‖V‖² is the frictional dissipation per volume. As ΔP = Δ − ΔUYᵀ = Δ, a factor P in front does not change ‖v‖. From Δ = M(I − T) follows t_iᵀΔt_j = (1 − λ_i)δ_ij. For V = Σ c_i t_i,

‖T^q V‖² = Σ (1 − λ_i) λ_i^(2q) c_i² ≤ r^(2q) ‖V‖²,

the eigenvalue 1 having weight zero. With q = J + 1:

‖V − V[J]‖ ≤ r^(J+1) ‖V‖.

Two species: the one eigenvalue besides 1 must be zero by the sum rule. Indeed T = UYᵀ and PT = 0, and the series stops after its first term:

D = (B₁₂/(X₁X₂)) × [ Y₂² , −Y₁Y₂ ; −Y₁Y₂ , Y₁² ].

With d₂ = −d₁ this gives V₁ − V₂ = −B₁₂ d₁/(X₁X₂).


PROBLEM 7. N, N₂, O, O₂ in a process plasma: matrices

The neutral gas of a model nitrogen–oxygen plasma source is at 3000 K and 100 Pa. Mole fractions are N 0.1, N₂ 0.5, O 0.25, O₂ 0.15. Charged particles are left out and the species are rigid spheres. Assumed diameters: N 0.28 nm, N₂ 0.36 nm, O 0.26 nm, O₂ 0.34 nm. The atomic masses are 14.007 amu for N and 15.999 amu for O. Find B_kl, r and D.

Solution. The formula of Problem 1 gives, in m²/s:

N–N₂: 0.989
N–O: 1.55
N–O₂: 1.03
N₂–O: 1.01
N₂–O₂: 0.654
O–O₂: 1.05

Mass fractions and mixture coefficients of Problem 3:

Species | Y_k | D*_k in m²/s
N | 0.0579 | 1.16
N₂ | 0.579 | 0.729
O | 0.165 | 1.19
O₂ | 0.198 | 0.729

The eigenvalues of T other than 1 are 0.0306, −0.0109 and −0.0197, so r = 0.0306. Each further term lowers the error bound by more than a factor of ten.

The diffusion matrix, in m²/s, rows and columns in the order N, N₂, O, O₂:

10.9 | −0.654 | −0.565 | −0.815
−0.654 | 0.623 | −0.763 | −0.991
−0.565 | −0.763 | 3.98 | −0.924
−0.815 | −0.991 | −0.924 | 3.90

At fixed composition every B_kl of this model is proportional to Θ^(3/2)/p. This common factor cancels in M⁻¹Δ. So T and r do not depend on temperature or pressure, while D scales as Θ^(3/2)/p.


PROBLEM 8. The same gas: drift towards the wall

Let x point from the source to a wall. At one point the assumed gradients are: X_N falls by 1 per metre, X_O falls by 2 per metre, X of N₂ is level, and X of O₂ rises so that the gradients sum to zero. Find the diffusion velocities and judge the truncated series.

Solution. Here d = (−1, 0, −2, 3) per metre. The correction velocity is V_c = 0.650 m/s. Successive partial sums and the limit V = −Dd, in m/s:

Species | V[0] | V[1] | V[2] | V
N | 12.254 | 12.251 | 12.254 | 12.254
N₂ | 0.650 | 0.792 | 0.795 | 0.795
O | 10.158 | 10.158 | 10.161 | 10.161
O₂ | -13.937 | -14.352 | -14.365 | -14.365

The atoms drift towards the wall and O₂ drifts back. N₂ moves although its own gradient is zero. Its Stefan–Maxwell row reads Σ_l (X_l/B_kl)(V_k − V_l) = 0, so its velocity is the mean of the other three, weighted by X_l/B_kl. The first term puts V_c in place of this mean and is too small by 18.3 percent. With two terms the N₂ velocity is off by 0.393 percent.

In the norm of Problem 6 the relative error is 0.0259 after the first term, against the bound r = 0.0306, and 2.35 × 10⁻⁵ after three terms, against r³ = 2.87 × 10⁻⁵. The weak drift of N₂ thus carries a much larger relative error than the velocity field as a whole.